# Mean-field bistability of dopants on an interface line: a referee's comment: a program that tests the result

```python
"""
RESULT UNDER TEST
Dopants on one interface line, with finite short-range attraction, have one
equilibrium coverage at any positive temperature, although mean field gives
three coverages in a window of reservoir concentration.

SYMBOLS
n_i = 0 or 1     occupation of site i
J                nearest-neighbour attraction (eV);  b = J/kT;  w = exp(b)
x                fugacity (c/N_s) exp(E_b/kT) for reservoir concentration c,
                 reservoir site density N_s, binding energy E_b
weight           x**(sum n_i) * w**(sum n_i n_{i+1})
exact coverage   (1 + (xw-1)/sqrt((xw-1)^2 + 4x)) / 2
mean field       ln(theta/(1-theta)) = ln x + 2 b theta
The point x w = 1 is the half-coverage point of both descriptions.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e  # eV/K


def eigenvalue_pair(ln_x, b):
    x, xw = np.exp(ln_x), np.exp(ln_x + b)
    root = np.sqrt((1 - xw) ** 2 + 4 * x)
    return (1 + xw + root) / 2, (1 + xw - root) / 2


def exact_coverage(ln_x, b):
    x, xw = np.exp(ln_x), np.exp(ln_x + b)
    return 0.5 * (1 + (xw - 1) / np.sqrt((xw - 1) ** 2 + 4 * x))


def mean_field_roots(ln_x, b):
    def mismatch(t):
        return np.log(t / (1 - t)) - 2 * b * t - ln_x
    grid = np.linspace(1e-6, 1 - 1e-6, 4000)
    values = mismatch(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return [brentq(mismatch, grid[i], grid[i + 1]) for i in places]


def configurations(n):
    return (np.arange(2 ** n)[:, None] >> np.arange(n)) & 1


def enumerate_ring(n, ln_x, couplings):
    """Explicit sum over all states: ln Z, coverage, neighbour pair density."""
    occ = configurations(n)
    log_weight = ln_x * occ.sum(axis=1)
    for r, strength in enumerate(couplings, start=1):
        log_weight = log_weight + strength * (occ * np.roll(occ, r, 1)).sum(1)
    weight = np.exp(log_weight)
    total = weight.sum()
    pairs = (occ * np.roll(occ, 1, axis=1)).mean(axis=1)
    return (np.log(total), weight @ occ.mean(axis=1) / total,
            weight @ pairs / total)


def centre_coverage(distance, end_value, ln_x, b):
    """Explicit sum for a line whose two end sites are held at end_value."""
    occ = configurations(2 * distance - 1)
    line = np.pad(occ, ((0, 0), (1, 1)), constant_values=end_value)
    weight = np.exp(ln_x * occ.sum(1) + b * (line[:, 1:] * line[:, :-1]).sum(1))
    return weight @ occ[:, distance - 1] / weight.sum()


def block_matrix(ln_x, couplings):
    """Adds one site; bit r-1 of a state is the site r places back."""
    reach = len(couplings)
    size = 2 ** reach
    matrix = np.zeros((size, size))
    for old in range(size):
        field = ln_x + sum(couplings[r] * ((old >> r) & 1) for r in range(reach))
        for new in (0, 1):
            matrix[((old << 1) | new) & (size - 1), old] = np.exp(new * field)
    return matrix


def block_coverage(ln_x, couplings):
    matrix = block_matrix(ln_x, couplings)
    val_r, vec_r = np.linalg.eig(matrix)
    val_l, vec_l = np.linalg.eig(matrix.T)
    right = vec_r[:, np.argmax(val_r.real)].real
    left = vec_l[:, np.argmax(val_l.real)].real
    prob = left * right
    prob = prob / prob.sum()
    moduli = np.sort(np.abs(val_r))[::-1]
    return prob[np.arange(len(prob)) % 2 == 1].sum(), moduli[1] / moduli[0]


def ring_correlations(n, ln_x, b):
    """<n_0 n_r> for r = 0..n-1 on a long ring, by matrix products."""
    x = np.exp(ln_x)
    matrix = np.array([[1, np.sqrt(x)], [np.sqrt(x), x * np.exp(b)]])
    matrix = matrix / np.linalg.eigvalsh(matrix)[-1]
    powers = [np.eye(2)]
    for _ in range(n):
        powers.append(powers[-1] @ matrix)
    total = np.trace(powers[n])
    pair = np.array([powers[r][1, 1] * powers[n - r][1, 1] for r in range(n)])
    return powers[n][1, 1] / total, pair / total


def all_pairs_slope(n, b):
    """Number variance per site if the attraction is shared by all pairs."""
    k = np.arange(n + 1)
    log_weight = (gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)
                  - b * k + b * k ** 2 / n)
    prob = np.exp(log_weight - log_weight.max())
    prob = prob / prob.sum()
    return (prob @ k ** 2 - (prob @ k) ** 2) / n


def slowest_exchange_rate(n, ln_x, b):
    """Spectral gap of single-site heat-bath exchange on a ring."""
    occ = configurations(n)
    generator = np.zeros((2 ** n, 2 ** n))
    for s in range(2 ** n):
        for i in range(n):
            field = ln_x + b * (occ[s, i - 1] + occ[s, (i + 1) % n])
            fill = 1 / (1 + np.exp(-field))
            rate = 1 - fill if occ[s, i] else fill
            generator[s ^ (1 << i), s] += rate
            generator[s, s] -= rate
    return np.sort(-np.linalg.eigvals(generator).real)[1]


def scaled_strip_gap(lines, k_along, k_across):
    """Lines times inverse correlation length for a ring of coupled lines."""
    spin = 2 * configurations(lines) - 1
    half = np.exp(0.5 * k_across * (spin * np.roll(spin, 1, axis=1)).sum(axis=1))
    matrix = half[:, None] * np.exp(k_along * (spin @ spin.T)) * half[None, :]
    values = np.linalg.eigvalsh(matrix)
    return lines * np.log(values[-1] / values[-2])


# ---------------------------------------------------------------- parameters
temperature = 773.15      # K
attraction = 0.20         # eV
binding = 0.20            # eV
site_density = 4.0e22     # cm^-3, rough, silicon sublattice of NiSi
spacing = 0.384           # nm, rough, silicon row
kT = K_B * temperature
b = attraction / kT
ln_half = -b


def ln_fugacity(c):
    return np.log(c / site_density) + binding / kT


def concentration(ln_x):
    return site_density * np.exp(ln_x - binding / kT)


# ---------------------------------------------------------------- mean field
t_mean_field = attraction / (2 * K_B)
for factor, count in ((0.98, 3), (1.02, 1)):
    b_try = attraction / (K_B * t_mean_field * factor)
    assert len(mean_field_roots(-b_try, b_try)) == count
spin_low = 0.5 * (1 - np.sqrt(1 - 2 / b))
spin_high = 1 - spin_low
ln_top = np.log(spin_low / (1 - spin_low)) - 2 * b * spin_low
ln_bottom = np.log(spin_high / (1 - spin_high)) - 2 * b * spin_high
for ln_edge, inward in ((ln_top, -0.01), (ln_bottom, 0.01)):
    assert len(mean_field_roots(ln_edge + inward, b)) == 3
    assert len(mean_field_roots(ln_edge - inward, b)) == 1


def trial_potential(t, ln_x):
    mixing = t * np.log(t) + (1 - t) * np.log(1 - t)
    return -attraction * t ** 2 - kT * t * ln_x + kT * mixing


roots_half = mean_field_roots(ln_half, b)
fine = np.linspace(1e-4, 0.5, 50001)
best_trial = fine[np.argmin(trial_potential(fine, ln_half))]
assert abs(best_trial - roots_half[0]) < 3e-5      # grid step is 1e-5
omega_trial = trial_potential(roots_half[0], ln_half)
omega_exact = -kT * np.log(eigenvalue_pair(ln_half, b)[0])
assert omega_exact < omega_trial

# ------------------------------------------- exact formulas from explicit sums
for shift in (-np.log(3), np.log(3)):
    ln_x = ln_half + shift
    ln_z, cover, pair = enumerate_ring(14, ln_x, [b])
    top, low = eigenvalue_pair(ln_x, b)
    assert abs(ln_z / 14 - np.log(top)) < 1e-6     # ring correction (low/top)^14
    assert abs(cover - exact_coverage(ln_x, b)) < 1e-5
    run = 1 / (1 - np.exp(ln_x + b) / top)
    assert abs(cover / (cover - pair) / run - 1) < 1e-4
for shift in np.linspace(-2, 2, 9):
    cover, _ = block_coverage(ln_half + shift, [b])
    assert abs(cover - exact_coverage(ln_half + shift, b)) < 1e-10

# ------------------------------------------------------ steep but finite slope
cover_ring, pair_ring = ring_correlations(400, ln_half, b)
slope_ring = (pair_ring - cover_ring ** 2).sum()
slope_peak = np.exp(b / 2) / 4
assert abs(slope_ring / slope_peak - 1) < 1e-8
scan = ln_half + np.linspace(-6, 6, 2401)
slopes = np.gradient(exact_coverage(scan, b), scan)
assert abs(slopes.max() / slope_peak - 1) < 1e-3
assert abs(scan[np.argmax(slopes)] - ln_half) < 0.006
run_half = 1 + np.exp(b / 2)
assert abs(cover_ring / (cover_ring - pair_ring[1]) / run_half - 1) < 1e-8
rise = 4 * np.arcsinh(4 / 3 * np.exp(-b / 2))
crossing = [brentq(lambda u, g=g: block_coverage(u, [b])[0] - g,
                   ln_half - 5, ln_half + 5) for g in (0.1, 0.9)]
assert abs(crossing[1] - crossing[0] - rise) < 1e-7

# ------------------------------------------------- memory of full or empty ends
t_end = np.tanh(b / 4)


def end_memory(d):
    return 2 * t_end ** d / (1 + t_end ** (2 * d))


for d in (2, 5, 7):
    direct = centre_coverage(d, 1, ln_half, b) - centre_coverage(d, 0, ln_half, b)
    assert abs(direct - end_memory(d)) < 1e-10
ln_x = ln_half + np.log(3)
gaps = [centre_coverage(d, 1, ln_x, b) - centre_coverage(d, 0, ln_x, b)
        for d in (6, 7)]
top, low = eigenvalue_pair(ln_x, b)
assert abs(gaps[1] / gaps[0] / (low / top) - 1) < 0.02   # next order in ratio^6
corr_length = -1 / np.log(t_end)

# ------------------------------------------------------ longer but finite range
mixed = [b, -0.4, 0.5]
matrix3 = block_matrix(-2.0, mixed)
ln_trace = np.log(np.trace(np.linalg.matrix_power(matrix3, 14)))
assert abs(ln_trace - enumerate_ring(14, -2.0, mixed)[0]) < 1e-9
assert np.linalg.matrix_power(matrix3, 3).min() > 0
assert block_coverage(-2.0, mixed)[1] < 1

# --------------------------------------- contrast: attraction shared by all pairs
shared = {n: all_pairs_slope(n, b) for n in (100, 400)}
cover_100, pair_100 = ring_correlations(100, ln_half, b)
slope_100 = (pair_100 - cover_100 ** 2).sum()
assert 3.8 < shared[400] / shared[100] < 4.2
assert abs(slope_ring / slope_100 - 1) < 1e-6

# --------------------------------------------------------------------- kinetics
rate = 1 - np.tanh(b / 2)
for n in (5, 8):
    assert abs(slowest_exchange_rate(n, ln_half, b) / rate - 1) < 1e-6
anneal_time, attempt = 60.0, 1e13    # s, 1/s (rough)
max_barrier = kT * np.log(anneal_time * attempt * rate)

# ------------------------------------------------- coupling between parallel lines
critical_across = 2 * kT * np.arcsinh(1 / np.sinh(b / 2))


def strip_difference(across):
    k1, k2 = b / 4, across / (4 * kT)
    return scaled_strip_gap(8, k1, k2) - scaled_strip_gap(6, k1, k2)


strip_across = brentq(strip_difference, 0.5 * critical_across,
                      1.5 * critical_across)
assert abs(strip_across / critical_across - 1) < 0.02    # strips of 6 and 8 lines

# --------------------------------- Coulomb repulsion screened by the silicide image
depth, permittivity = 0.20, 11.7     # nm, relative (rough)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9  # eV nm


def repulsion(r):
    s = r * spacing
    return coulomb * (1 / s - 1 / np.sqrt(s ** 2 + 4 * depth ** 2))


far = 200 * spacing
assert abs(repulsion(200) / (2 * coulomb * depth ** 2 / far ** 3) - 1) < 1e-3
tail = repulsion(np.arange(2, 7))
rest = repulsion(np.arange(7, 5001)).sum()
with_tail = [b] + list(-tail / kT)
ln_half_tail = -sum(with_tail)
cover_tail, ratio_tail = block_coverage(ln_half_tail, with_tail)
assert abs(cover_tail - 0.5) < 1e-9 and ratio_tail < 1
assert sum(with_tail) > 2            # mean field would still claim bistability
step = 1e-3
slope_tail = (block_coverage(ln_half_tail + step, with_tail)[0]
              - block_coverage(ln_half_tail - step, with_tail)[0]) / (2 * step)

# ------------------------------------------------------------- length, use at 300 K
line_length = 100.0                  # nm
sites = round(line_length / spacing)
spread = np.sqrt(slope_peak / sites)
b_room = attraction / (K_B * 300.0)

# ----------------------------------------------------------------------- output
print(f"temperature: {temperature:.2f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"neighbour attraction J: {attraction:.2f} eV")
print(f"binding energy E_b: {binding:.2f} eV")
print(f"reservoir site density: {site_density:.1e} cm^-3")
print(f"site spacing: {spacing:.3f} nm")
print(f"b = J/kT: {b:.4f}")
print(f"mean-field critical temperature: {t_mean_field:.0f} K")
print(f"mean-field spinodal coverages: {spin_low:.4f}, {spin_high:.4f}")
print(f"mean-field window, lower edge: {concentration(ln_bottom):.3e} cm^-3")
print(f"mean-field window, upper edge: {concentration(ln_top):.3e} cm^-3")
print(f"half-coverage concentration: {concentration(ln_half):.3e} cm^-3")
print("mean-field coverages there: " + ", ".join(f"{t:.4f}" for t in roots_half))
for c in (0.5e20, 0.8e20, 1.0e20, 1.25e20, 2.0e20):
    u = ln_fugacity(c)
    roots = ", ".join(f"{t:.4f}" for t in mean_field_roots(u, b))
    print(f"c = {c:.2e} cm^-3: exact {exact_coverage(u, b):.4f}; mean field {roots}")
u = ln_fugacity(1.0e20)
top, low = eigenvalue_pair(u, b)
print(f"fugacity x at 1e20 cm^-3: {np.exp(u):.5f}")
print(f"x w at 1e20 cm^-3: {np.exp(u + b):.5f}")
print(f"eigenvalues at 1e20 cm^-3: {top:.5f}, {low:.5f}")
print(f"largest slope d(theta)/d(ln c): {slope_peak:.4f}")
print(f"concentration ratio for 10-90 % rise: {np.exp(rise):.3f}")
print(f"mean occupied run at half coverage: {run_half:.3f} sites")
print(f"mean occupied run at half coverage: {run_half * spacing:.3f} nm")
print(f"exact neighbour pair density there: {pair_ring[1]:.4f}")
print(f"uncorrelated pair density there: {cover_ring ** 2:.4f}")
print(f"correlation length there: {corr_length:.3f} sites")
for d in (5, 10, 20):
    print(f"full-minus-empty-end coverage, {d} sites in: {end_memory(d):.3e}")
print(f"exact grand potential per site: {omega_exact:.5f} eV")
print(f"best mean-field grand potential: {omega_trial:.5f} eV")
print(f"line slope, rings of 100, 400: {slope_100:.4f}, {slope_ring:.4f}")
print(f"all-pairs slope, 100, 400 sites: {shared[100]:.2f}, {shared[400]:.2f}")
print(f"slowest heat-bath relaxation time / exchange time: {1 / rate:.3f}")
print(f"highest heat-bath barrier, scarce supply ignored, for {anneal_time:.0f} s anneal: {max_barrier:.3f} eV")
print(f"assumed attempt frequency: {attempt:.0e} 1/s")
print(f"line-to-line attraction for order, without repulsion: {critical_across:.4f} eV")
print(f"same from strips of 6 and 8 lines: {strip_across:.4f} eV")
print(f"dopant depth, permittivity: {depth:.2f} nm, {permittivity:.1f} (relative)")
print(f"second-neighbour repulsion: {tail[0]:.4f} eV")
print(f"repulsion summed, neighbours 2 to 6: {tail.sum():.4f} eV")
print(f"repulsion summed, beyond 6: {rest:.4f} eV")
print(f"half-coverage c, repulsion to sixth neighbour: {concentration(ln_half_tail):.3e} cm^-3")
print(f"slope at half coverage, repulsion to sixth neighbour: {slope_tail:.4f}")
print(f"eigenvalue ratio, repulsion to sixth neighbour: {ratio_tail:.4f}")
print(f"sites in a {line_length:.0f} nm line: {sites}")
print(f"rms coverage fluctuation of that line: {spread:.4f}")
print(f"reservoir site fraction at 1e20 cm^-3: {100 * 1e20 / site_density:.2f} %")
print(f"largest slope if equilibrated at 300 K: {np.exp(b_room / 2) / 4:.2f}")
print(f"mean run if equilibrated at 300 K: {1 + np.exp(b_room / 2):.1f} sites")
print("done: every assertion held")
```

Output:

```
temperature: 773.15 K
thermal energy kT: 0.06662 eV
neighbour attraction J: 0.20 eV
binding energy E_b: 0.20 eV
reservoir site density: 4.0e+22 cm^-3
site spacing: 0.384 nm
b = J/kT: 3.0019
mean-field critical temperature: 1160 K
mean-field spinodal coverages: 0.2111, 0.7889
mean-field window, lower edge: 6.515e+19 cm^-3
mean-field window, upper edge: 1.498e+20 cm^-3
half-coverage concentration: 9.878e+19 cm^-3
mean-field coverages there: 0.0705, 0.5000, 0.9295
c = 5.00e+19 cm^-3: exact 0.0793; mean field 0.0291
c = 8.00e+19 cm^-3: exact 0.2859; mean field 0.0522, 0.6087, 0.8987
c = 1.00e+20 cm^-3: exact 0.5138; mean field 0.0719, 0.4939, 0.9308
c = 1.25e+20 cm^-3: exact 0.7339; mean field 0.1065, 0.3774, 0.9495
c = 2.00e+20 cm^-3: exact 0.9251; mean field 0.9717
fugacity x at 1e20 cm^-3: 0.05031
x w at 1e20 cm^-3: 1.01237
eigenvalues at 1e20 cm^-3: 1.23057, 0.78181
largest slope d(theta)/d(ln c): 1.1215
concentration ratio for 10-90 % rise: 3.229
mean occupied run at half coverage: 5.486 sites
mean occupied run at half coverage: 2.107 nm
exact neighbour pair density there: 0.4089
uncorrelated pair density there: 0.2500
correlation length there: 2.205 sites
full-minus-empty-end coverage, 5 sites in: 2.050e-01
full-minus-empty-end coverage, 10 sites in: 2.146e-02
full-minus-empty-end coverage, 20 sites in: 2.303e-04
exact grand potential per site: -0.01341 eV
best mean-field grand potential: -0.00388 eV
line slope, rings of 100, 400: 1.1215, 1.1215
all-pairs slope, 100, 400 sites: 18.13, 73.48
slowest heat-bath relaxation time / exchange time: 10.562
highest heat-bath barrier, scarce supply ignored, for 60 s anneal: 2.110 eV
assumed attempt frequency: 1e+13 1/s
line-to-line attraction for order, without repulsion: 0.0604 eV
same from strips of 6 and 8 lines: 0.0603 eV
dopant depth, permittivity: 0.20 nm, 11.7 (relative)
second-neighbour repulsion: 0.0181 eV
repulsion summed, neighbours 2 to 6: 0.0288 eV
repulsion summed, beyond 6: 0.0020 eV
half-coverage c, repulsion to sixth neighbour: 1.521e+20 cm^-3
slope at half coverage, repulsion to sixth neighbour: 0.7093
eigenvalue ratio, repulsion to sixth neighbour: 0.5452
sites in a 100 nm line: 260
rms coverage fluctuation of that line: 0.0657
reservoir site fraction at 1e20 cm^-3: 0.25 %
largest slope if equilibrated at 300 K: 11.96
mean run if equilibrated at 300 K: 48.9 sites
done: every assertion held
```
